\section*{Why an evanescent tail in a semiconductor has density but no current}

\section{Density and current}

\textbf{Q:} I am told that electrons from a metal leak into the gap of a semiconductor. If they are in there, they must have crossed the interface. Why is there no current?

\textbf{A:} First separate what the two quantities measure. Take the motion normal to the interface, with metal at $z<0$ and semiconductor at $z>0$, and a stationary state of energy $E$. Write the wave function by magnitude and phase, $\psi=\sqrt{n}\,e^{i\theta}$. Then
\begin{equation}
\psi^*\psi'=\sqrt n\left(\frac{n'}{2\sqrt n}+i\sqrt n\,\theta'\right)=\frac{n'}{2}+i\,n\theta' ,
\end{equation}
and the particle current is
\begin{equation}
j=\frac{\hbar}{m}\,\mathrm{Im}(\psi^*\psi')=\frac{\hbar}{m}\,n\,\theta' .
\label{eq:j}
\end{equation}
Density needs a magnitude. Current needs, in addition, a phase that changes with position. So your question becomes: what does the phase do in the tail?

\textbf{Q:} And what do you assume about the semiconductor?

\textbf{A:} It is a perfect crystal of period $a$ that never ends, its potential $V(z)$ is real, so nothing is absorbed, and $E$ lies in the gap. I treat independent electrons and one channel, meaning one decaying wave; several waves come later. With $C=\hbar^2/2m$, the equation is
\begin{equation}
f''=\frac{V(z)-E}{C}\,f .
\label{eq:wave}
\end{equation}

\section{The phase of the tail}

\textbf{Q:} Then what are the solutions in the gap?

\textbf{A:} Integrating (\ref{eq:wave}) over one period carries $(f,f')$ into new values through a real $2\times2$ matrix $M$. For two solutions $f,g$ the Wronskian $W=fg'-f'g$ has $W'=fg''-f''g=0$, so $\det M=1$. The eigenvalues are therefore $\lambda$ and $1/\lambda$, with $\lambda+1/\lambda=\mathrm{Tr}\,M$. In a band $|\mathrm{Tr}\,M|<2$ and both have modulus one. In the gap $|\mathrm{Tr}\,M|>2$ and both are real: one solution shrinks by $|\lambda|=e^{-\kappa a}$ per period and the other grows by the inverse factor. The endless crystal admits the shrinking one alone.

Now take the complex conjugate of the shrinking solution $f$. Since (\ref{eq:wave}) is real, $f^*$ is also a solution, and it also shrinks. Two independent shrinking solutions cannot exist, because their Wronskian would tend to zero at large $z$ while being a nonzero constant. Hence $f^*=cf$. Taking magnitudes gives $|c|=1$, so we may write $c=e^{-2i\alpha}$. Then
\begin{equation}
(e^{-i\alpha}f)^*=e^{i\alpha}f^*=e^{i\alpha}e^{-2i\alpha}f=e^{-i\alpha}f ,
\end{equation}
so $f$ is a real function times the constant $e^{i\alpha}$. Its phase can jump by $\pi$ at a node, where $n=0$, but does not otherwise change. By (\ref{eq:j}), $j=0$ throughout the tail, whatever its density.

\textbf{Q:} But the wave vector in the gap is written $\pi/a+i\kappa$. Doesn't the real part $\pi/a$ mean motion to the right?

\textbf{A:} It would if that plane wave stood alone. Take $V=U\cos(2\pi z/a)$ and keep the two leading waves,
\begin{equation}
f=e^{-\kappa z}\left(A_+e^{i\pi z/a}+A_-e^{-i\pi z/a}\right).
\end{equation}
The potential couples them with strength $V_G=U/2$. Put $E_0=C(\pi/a)^2$ and $X=C\kappa^2$. The kinetic terms are
\begin{equation}
C\left(\pm\frac{\pi}{a}+i\kappa\right)^2=E_0-X\pm is,\qquad s=\frac{2C\kappa\pi}{a},\quad s^2=4E_0X .
\end{equation}
With $p=E_0-X-E$ the wave equation becomes
\begin{equation}
(p+is)A_++V_GA_-=0,\qquad (p-is)A_-+V_GA_+=0 .
\end{equation}
A nonzero solution requires $p^2+s^2=V_G^2$. The first equation then gives $|A_-/A_+|=\sqrt{p^2+s^2}/V_G=1$. The two directions have equal weight, so the tail is a damped standing wave. Expanding the same condition gives the decay constant:
\begin{align}
0&=(X+E-E_0)^2+4E_0X-V_G^2\nonumber\\
&=X^2+2(E+E_0)X+(E-E_0)^2-V_G^2,\\
X&=-(E+E_0)+\sqrt{4EE_0+V_G^2},
\label{eq:kappa}
\end{align}
where $(E+E_0)^2-(E-E_0)^2=4EE_0$ was used and the root with $X>0$ taken.

\section{What the metal sees}

\textbf{Q:} How does this look from the metal side, where electrons certainly do move?

\textbf{A:} There the state is an incident wave of unit density plus a reflected one, $\psi=e^{ikz}+re^{-ikz}$, with velocity $v=\hbar k/m$. Its current is
\begin{equation}
j=\frac{\hbar}{m}\,\mathrm{Im}\!\left[ik\left(1-|r|^2+r^*e^{2ikz}-re^{-2ikz}\right)\right]=v(1-|r|^2),
\end{equation}
because the last two terms in the bracket add to an imaginary number, which $ik$ makes real. At $z=0$ both $\psi$ and $\psi'$ are continuous, so $\psi'/\psi$ must equal $L=f'(0)/f(0)$, which is real since the constant phase cancels:
\begin{equation}
ik\,\frac{1-r}{1+r}=L\quad\Rightarrow\quad r=\frac{ik-L}{ik+L}=\frac{1+iL/k}{1-iL/k}.
\label{eq:r}
\end{equation}
Numerator and denominator are complex conjugates, so $|r|=1$. Total reflection and the constant phase say the same thing on the two sides of the interface.

\textbf{Q:} If everything is reflected, why isn't the wave simply zero at the interface?

\textbf{A:} Reflection fixes the flux, not the sum of the two amplitudes. Write $r=e^{i\phi}$. Equation (\ref{eq:r}) gives $\tan(\phi/2)=L/k$, and
\begin{equation}
\psi(0)=1+r=2\cos(\phi/2)\,e^{i\phi/2},\qquad n(0)=4\cos^2(\phi/2).
\label{eq:n0}
\end{equation}
The constant phase of the tail is thus $\phi/2$, up to $\pi$. The interface density vanishes only for $\phi=\pi$, as at a hard wall. If that happens because $f$ itself has a node at $z=0$, the slope there is still $\psi'(0)=2ik$, and a tail remains behind the node.

\section{How the tail is filled}

\textbf{Q:} I still want to know how the electrons got in without a current.

\textbf{A:} They did not. Let $N(t)$ be the content of the half-space $z>0$. Integrating the continuity equation gives $dN/dt=j(0,t)$, since nothing leaves at infinity. While the wave arrives, the current is on balance inward and fills the tail. In the steady state $N$ is constant and the net current is zero. When the wave departs, the tail empties back into the metal.

\textbf{Q:} Can the reflection tell me how much is stored?

\textbf{A:} Yes, through its phase. Normalize $f$ to $f(0)=1$ at every energy and let $f_E=\partial f/\partial E$. Differentiating (\ref{eq:wave}) gives $f_E''=(V-E)f_E/C-f/C$, hence
\begin{equation}
(ff_E'-f'f_E)'=ff_E''-f''f_E=-\frac{f^2}{C}.
\end{equation}
Integrate from $0$ to $\infty$. The upper limit gives nothing because of the decay. At $z=0$, $f_E=0$ and $f_E'=dL/dE$. Thus
\begin{equation}
\int_0^\infty f^2\,dz=C\,\frac{dL}{dE}.
\end{equation}
The actual tail is $(1+r)f$, and $|1+r|^2=4k^2/(k^2+L^2)$. Since $\phi=2\arctan(L/k)$, we have $\partial\phi/\partial L=2k/(k^2+L^2)$ at fixed $k$. Therefore
\begin{equation}
N=\frac{4k^2}{k^2+L^2}\,C\frac{dL}{dE}=2Ck\left.\frac{\partial\phi}{\partial E}\right|_k
=\hbar v\left.\frac{\partial\phi}{\partial E}\right|_k ,
\label{eq:N}
\end{equation}
because $2Ck=\hbar^2k/m=\hbar v$. Dividing by the incident flux $v$ gives the mean dwell time behind the interface,
\begin{equation}
\tau=\frac{N}{v}=\hbar\left.\frac{\partial\phi}{\partial E}\right|_k .
\end{equation}
A flat barrier of height $V_b$ is a simple check. There $L=-\kappa=-\sqrt{(V_b-E)/C}$, so $C\,dL/dE=1/(2\kappa)$, which is $\int_0^\infty e^{-2\kappa z}dz$.

\section{Numbers for a contact}

\textbf{Q:} Please put in values.

\textbf{A:} Take $a=0.43$ nm and $U=2.10$ eV, which give roughly the period and gap of Cu$_2$O. The gap of the model runs from 0.920 to 3.011 eV, measured from the mean crystal potential. I choose $E=1.720$ eV, 0.80 eV above the valence edge, and a metal kinetic energy of 7.0 eV, so $k=13.555$ nm$^{-1}$ and $v=1.569$ nm/fs.

Integration over one period gives $\lambda=-0.4509$, hence $\kappa=-\ln(0.4509)/0.43=1.852$ nm$^{-1}$. The density envelope decays over $1/(2\kappa)=0.270$ nm. For the two-wave estimate, $E_0=2.034$ eV and $V_G=1.050$ eV in (\ref{eq:kappa}) give $X=-3.754+3.885=0.131$ eV and $\kappa=(\pi/a)\sqrt{X/E_0}=1.857$ nm$^{-1}$. The $\pm\pi/a$ waves each carry 0.498 of the weight; the small rest is in further plane waves.

The crystal is cut at $z=0$, a maximum of the cosine, where $L=-9.358$ nm$^{-1}$. Then $\tan(\phi/2)=-0.690$, so $\phi/2=-34.6^\circ$ and $n(0)=4\cos^2(34.6^\circ)=2.71$. The interface density is more than twice that of the incident wave, although nothing is transmitted. The first three cells hold 0.582, 0.118 and 0.024 nm per unit incident density, each $\lambda^2=0.203$ times the one before. The whole tail holds $N=0.731$ nm, and $\tau=0.731/1.569=0.466$ fs. Unlike $\kappa$, these values depend on where the crystal is cut. Moving the cut through one period takes $n(0)$ from about 0 to 4 and $N$ from about 0.5 to 1.9 nm; the largest $N$ comes near a quarter period in, where $f$ almost has a node at the interface.

As a test I solved the scattering problem in complex form for 30 periods followed by a second metal, without assuming a real tail or total reflection. It gave $|r|^2=1.00000000$ and a current of at most $2\times10^{-13}$ of the incident one, which is rounding error. The complete numerical output follows this exchange.

\textbf{Q:} How does this connect with the density of metal-induced gap states?

\textbf{A:} Close the metal into a long box of length $\ell$. Its standing waves are spaced by $\Delta k=\pi/\ell$, so there are $2\ell/(\pi\hbar v)$ states per unit energy with spin. A wave of unit incident density has norm close to $2\ell$, so a fraction $N/(2\ell)$ of each state lies in the tail. The product is
\begin{equation}
D=\frac{N}{\pi\hbar v}=\frac{\tau}{\pi\hbar}=\frac{0.466}{\pi\times0.658}=0.225\ \mathrm{eV^{-1}}
\end{equation}
per channel. If each surface cell of area $a^2$ supplies one such channel, this is about $1.2\times10^{14}$ eV$^{-1}$cm$^{-2}$. That step gives only an order of magnitude. $D$ itself runs from about 0.15 to 0.60 eV$^{-1}$ as the cut moves through one period, a free-electron metal with this $k$ has about $k^2a^2/4\pi=2.7$ channels per cell, and $\kappa$ and $L$ vary with the wave vector along the interface. These states are standing waves too: they can hold charge without carrying a steady current.

\section{When current returns}

\textbf{Q:} What would I have to change to make the tail conduct?

\textbf{A:} Give the electrons somewhere to go. Put a second metal behind a finite slab. The growing solution $g$ is then allowed, and $\psi=Af+Bg$ with real $f,g$. The terms $|A|^2ff'$ and $|B|^2gg'$ are real, so
\begin{equation}
\mathrm{Im}(\psi^*\psi')=\mathrm{Im}(A^*B)\,fg'+\mathrm{Im}(B^*A)\,gf'=\mathrm{Im}(A^*B)\,(fg'-f'g).
\end{equation}
The last bracket is the constant Wronskian. Two parts therefore carry a uniform current unless their phases are equal or differ by $\pi$. With energy and metals held fixed, slabs of 0.86, 1.72 and 3.44 nm transmit 0.136, $6.0\times10^{-3}$ and $1.0\times10^{-5}$.

\textbf{Q:} Does the phase difference across the slab also vanish as it gets thicker?

\textbf{A:} No. Between its two ends it is $53.1^\circ$, $55.3^\circ$ and $55.4^\circ$, modulo $180^\circ$. At the far end let the decaying and growing parts have values $b_1$ and $b_2$. These slabs hold whole periods, so the cosine crystal is symmetric about that plane and their logarithmic slopes are $L$ and $-L$. A slab that ends elsewhere in the cell gives another nonzero angle, about $75^\circ$ for 8.25 periods and $67^\circ$ for 8.5. Matching to an outgoing wave gives
\begin{equation}
L(b_1-b_2)=ik(b_1+b_2)\quad\Rightarrow\quad\frac{b_2}{b_1}=\frac{L-ik}{L+ik}.
\end{equation}
The parts are equally large there, and $b_1+b_2=2Lb_1/(L+ik)$ is turned relative to $b_1$ by $\arctan(k/|L|)=55.4^\circ$, modulo $180^\circ$. At a distance $d$ before the far end, the growing part is smaller than the decaying one by about $e^{-2\kappa d}$. As the slab thickens, this turn recedes with the far metal and leaves the constant phase near the first interface.

\textbf{Q:} And absorption, or a real three-dimensional interface?

\textbf{A:} Describe absorption by $V\to V-i\Gamma/2$ for $z>0$. Continuity then reads $j'=-\Gamma n/\hbar$ in the steady state. Integrating gives $v(1-|r|^2)=\Gamma N/\hbar$, or $1-|r|^2=\Gamma\tau/\hbar$ for weak loss. With $\Gamma=10$ meV this is $0.010\times0.466/0.658=0.0071$, and the scattering calculation gives 0.00705. The current replaces what the tail loses.

In three dimensions several decaying waves can be present, and their sum need not have one phase. Take two such waves at the surface of a flat barrier 1 eV above $E$, with amplitudes 1 and 0.5 and lateral wave vectors $\pi/(2a)$ and $5\pi/(2a)$, which differ by $2\pi/a$. They give a local $\mathrm{Im}(\psi^*\partial_z\psi)$ of up to 6.3 nm$^{-1}$. This current goes in at one place and out at another. Its average over a surface cell cannot depend on $z$, by continuity and lateral periodicity, and it vanishes deep inside, so it is zero at every depth. The constant phase belongs to the one-dimensional problem with its single decaying wave; the absence of net normal current does not depend on it. Along the interface such a state does carry current, which in equilibrium is cancelled by the state with opposite lateral wave vectors.

\textbf{Q:} How far should I trust this for a real Cu$_2$O contact?

\textbf{A:} The gap and period are realistic, but the cosine potential is not a band calculation. Its gap lies at the zone boundary, while that of Cu$_2$O is direct at the zone centre, so the negative $\lambda$ and the waves at $\pm\pi/a$ belong to the model. Its conduction and valence masses are 0.20 and 0.34 electron masses, against rough Cu$_2$O values of 1.0 and 0.6. An interpolation with the correct mass at each edge is $\kappa^{-2}=\kappa_c^{-2}+\kappa_v^{-2}$, where $\kappa_c^2=2m_c(E_c-E)/\hbar^2$ and $\kappa_v^2=2m_v(E-E_v)/\hbar^2$. It assumes that a single decaying wave joins the two edges, which the symmetry of real Cu$_2$O need not allow. With the rough masses it shortens the decay length from 0.270 to 0.165 nm, a change of nearly 40\%, so the model's value is only a guide. Real bands also bend. For $10^{16}$ cm$^{-3}$ acceptors, all taken as ionized, at 300 K and relative permittivity 7.5, the depletion layer is about 0.23 $\mu$m wide and the interface field 0.055 MV/cm. The depletion potential changes by only 1.5 meV over the model's decay length. The image force lowers the barrier by about 32 meV at its top, some 3 nm from the metal. Closer in, the classical image potential is larger, about 0.18 eV at 0.27 nm, where the classical formula is itself unreliable. The model leaves this out, so its decay length and stored density are uncertain for this reason too. If $E$ is the Fermi level, it stays 0.18 eV above the valence edge in the bulk, or more if the acceptors are deep and only partly ionized (about 0.2 to 0.5 eV for levels of 0.16 to 0.45 eV, depending on compensation), so the gap continues and the argument holds. Carriers thermally excited over the barrier are a separate matter: they occupy band states and give about $2\times10^{-7}$ A/cm$^2$ each way for the full 0.80 eV barrier, or roughly 3.5 times as much with the image-force lowering. The two directions balance at zero bias. Defects and interface chemistry are not included, and they could change the density of gap states.

\textbf{Q:} And if I tune $E$ towards a band edge?

\textbf{A:} Then $\kappa\to0$ and the tail reaches ever deeper, still without net current while $E$ is in the gap. Inside the band, $\lambda$ becomes a complex number of modulus one. The conjugate of a wave moving right is now a different solution, moving left, so the step $f^*=cf$ fails. The phase can advance from cell to cell, and the semiconductor can carry the electrons away.

\section*{Numbers as computed}
\begin{verbatim}
period a = 0.43 nm; potential amplitude U = 2.10 eV
zone-boundary energy E0 = 2.034 eV; V_G = 1.050 eV
band edges Ev = 0.920 eV, Ec = 3.011 eV; gap = 2.091 eV
energy E = 1.720 eV, 0.80 eV above Ev
metal kinetic energy = 7.00 eV; k = 13.555 1/nm
metal velocity v = 1.569 nm/fs
factor per period lam = -0.4509
kappa = 1.852 1/nm; two-wave estimate = 1.857 1/nm
density decay length 1/(2 kappa) = 0.270 nm
logarithmic derivative L = -9.358 1/nm
reflection phase phi = -69.24 deg
tail phase phi/2 = -34.62 deg (mod 180)
|r|^2 from scattering calculation = 1.00000000
largest current / incident current = 2e-13 (rounding)
largest out-of-phase part of tail = 1e-13 (relative)
interface density / incident density = 2.709
content of cell 1 per unit incident density = 0.58246 nm
content of cell 2 per unit incident density = 0.11844 nm
content of cell 3 per unit incident density = 0.02408 nm
content of cell 4 per unit incident density = 0.00490 nm
whole tail content per unit incident density = 0.7311 nm
dwell time tau = 0.4659 fs
weights of +pi/a and -pi/a waves = 0.4980, 0.4980
gap states per channel, with spin = 0.2253 1/eV
box count / formula at nearby level = 1.0001
rough areal gap-state density = 1.22e+14 1/(eV cm2)
slab 0.86 nm: transmission = 1.360e-01, end-to-end phase = 53.1 deg (mod 180)
slab 1.72 nm: transmission = 5.964e-03, end-to-end phase = 55.3 deg (mod 180)
slab 3.44 nm: transmission = 1.022e-05, end-to-end phase = 55.4 deg (mod 180)
absorption width Gamma = 10 meV: 1-|r|^2 = 0.00705
Gamma tau/hbar = 0.00708
two decaying waves: largest local Im(psi* psi') = 6.34 1/nm
its cell average = 0e+00 1/nm (rounding)
average with a growing wave added = 1.26 1/nm
model masses: conduction 0.202, valence 0.338 m_e
rough Cu2O masses: electron 1.0, hole 0.6 m_e
decay length with rough Cu2O masses = 0.165 nm
rough permittivity = 7.5; acceptors = 1e+16 1/cm3
temperature = 300 K; kT = 0.0259 eV
bulk Fermi level above valence edge = 0.183 eV
band bending = 0.617 eV; depletion width = 226 nm
interface field = 0.0546 MV/cm
potential drop over decay length = 1.47 meV
image-force lowering = 32.4 meV
log10 tunnelling factor at bulk valence edge = -306
one-way thermionic current = 2.4e-07 A/cm2
\end{verbatim}
